# Exact gap relation between redox free-energy curves at an electrode

In a model of the ferric/ferrous ion beside an electrode at 323 K, the vertical energy gap fluctuates with a standard deviation of 0.348 eV when the ion is reduced and 0.261 eV when it is oxidised. Two parabolas fitted to the means and variances disagree by 0.064 eV at zero gap, where the two free energies should be equal. The free-energy curves computed without the fit differ by a straight line of unit slope, to rounding error. The line follows from the Boltzmann weight alone. The unequal widths are compatible with it because the curves are not parabolas.

## States, gap and free energies

The algebra uses atomic units, so the elementary charge and $\hbar$ are 1, and $\beta=1/kT$. Let $Q$ denote all nuclear coordinates of ion and solvent. State R is the reduced ion, with energy $U_R(Q)$. State O is the oxidised ion plus one electron in the electrode at its Fermi level $\mu$; this $\mu$ is included in $U_O(Q)$. The vertical gap is

$$X(Q)=U_O(Q)-U_R(Q),$$

the energy needed to move the electron from the ion to the Fermi level with the nuclei held still. It is typically positive around the reduced ion and negative around the oxidised one.

The nuclei are classical, and both states have the same masses, temperature and accessible configurations. The momentum integrals are then equal and enter a common constant. Each state is taken as electronically nondegenerate. For $M=R,O$ define

$$Z_M=\int dQ\,e^{-\beta U_M(Q)},\qquad A_M=-kT\ln(cZ_M),$$

$$A_M(x)=-kT\ln\left[c\,w\int dQ\,\delta(x-X(Q))\,e^{-\beta U_M(Q)}\right].$$

Here $c$ makes $cZ_M$ dimensionless, and $w$ is a fixed energy, 1 eV in the numbers, which compensates the inverse energy carried by the delta function. Both constants are the same for the two states. The normalised gap density is

$$p_M(x)=\frac{1}{Z_M}\int dQ\,\delta(x-X(Q))\,e^{-\beta U_M(Q)},$$

so that $A_M(x)=A_M-kT\ln[w\,p_M(x)]$.

## Derivation

Substitute $U_O=U_R+X$ in the integral for state O:

$$\int dQ\,\delta(x-X)\,e^{-\beta U_O}=\int dQ\,\delta(x-X)\,e^{-\beta X}e^{-\beta U_R}.$$

The delta function admits only configurations with $X(Q)=x$. On them $e^{-\beta X(Q)}$ has the constant value $e^{-\beta x}$, which leaves the integral:

$$\int dQ\,\delta(x-X)\,e^{-\beta U_O}=e^{-\beta x}\int dQ\,\delta(x-X)\,e^{-\beta U_R}.$$

Multiply by $cw$ and apply $-kT\ln$. Since $-kT\ln e^{-\beta x}=x$,

$$\boxed{A_O(x)-A_R(x)=x}$$

wherever the gap $x$ is reachable. Elsewhere both densities vanish and the difference is undefined. The shape of the distribution was never used.

For normalised densities, write $\Delta A=A_O-A_R$. Inserting $A_M(x)=A_M-kT\ln(wp_M)$ gives

$$\Delta A+kT\ln\frac{p_R(x)}{p_O(x)}=x,\qquad p_O(x)=e^{\beta(\Delta A-x)}p_R(x).$$

Histograms normalised separately therefore give a line of unit slope displaced by $-\Delta A$. Integrating the second form over $x$, with $\int p_O\,dx=1$, gives

$$\left\langle e^{-\beta X}\right\rangle_R=e^{-\beta\Delta A}.$$

## What the identity fixes

The curves cross at $x=0$. Where they are differentiable, $A_O'(x)=A_R'(x)+1$ and $A_O''(x)=A_R''(x)$. The curvatures agree at the same gap, but they may differ between the two minima, which lie at different gaps.

Let $x_R$ and $x_O$ be the minima, and define the reorganisation energies

$$\lambda_O=A_O(x_R)-A_O(x_O),\qquad \lambda_R=A_R(x_O)-A_R(x_R).$$

Add them and group terms at equal gap:

$$\lambda_O+\lambda_R=[A_O(x_R)-A_R(x_R)]-[A_O(x_O)-A_R(x_O)]=x_R-x_O.$$

The sum is fixed by the separation of the minima; the two energies need not be equal.

In the Gaussian case, let $A_R(x)=a+(x-x_R)^2/4\lambda$. Adding $x$ and completing the square gives

$$A_O(x)=a+x_R-\lambda+\frac{(x-x_R+2\lambda)^2}{4\lambda}.$$

The second curve is a parabola of the same curvature with its minimum at $x_O=x_R-2\lambda$. Both densities have variance $2\lambda kT$. Equal widths make $\Delta A$ equal to the difference of the minimum values, $x_R-\lambda$, so the means are $\Delta A+\lambda$ and $\Delta A-\lambda$. Two parabolas of unequal curvature in the gap cannot both be equilibrium curves of one pair of surfaces.

If the curves are plotted against another coordinate $Y(Q)$, the same substitution gives

$$A_O(y)-A_R(y)=-kT\ln\left\langle e^{-\beta X}\right\rangle_{R,\,Y=y},$$

where the average is over reduced-state configurations with $Y=y$. This reduces to the gap itself if $Y$ determines $X$. For a bond length alone it generally does not, because the solvent still changes the gap at fixed length.

## Rates at an electrode

Let $\eta$ be the electrode potential measured from the value at which $\Delta A=0$. Raising the potential lowers the energy of the electron in the metal, so $\mu$ falls by $\eta$ and $\Delta A=-\eta$. The electrode potential is assumed to act through $\mu$ alone. If its field also changes the ion's environment, the identity still holds at each potential, but $\Delta A$ and the shape of the curves may change differently.

An electrode level at energy $\varepsilon$ above $\mu$ raises the product energy to $U_O+\varepsilon$. Resonance with $U_R$ requires $X=-\varepsilon$. For weak coupling $V$ the golden-rule rate into one empty level is $2\pi|V|^2p_R(-\varepsilon)$. With a constant density of levels $\rho$ and $\Gamma=2\pi\rho|V|^2$,

$$k_{ox}=\Gamma\int d\varepsilon\,[1-f(\varepsilon)]\,p_R(-\varepsilon),\qquad k_{red}=\Gamma\int d\varepsilon\,f(\varepsilon)\,p_O(-\varepsilon),$$

where $f=1/(1+e^{\beta\varepsilon})$. In ordinary units the prefactor is $\Gamma/\hbar$. The identity gives $p_O(-\varepsilon)=e^{\beta(\Delta A+\varepsilon)}p_R(-\varepsilon)$, and the Fermi function obeys $f e^{\beta\varepsilon}=1-f$. Hence $k_{red}=e^{\beta\Delta A}k_{ox}$, or

$$\frac{k_{ox}}{k_{red}}=e^{\beta\eta}.$$

For local concentrations $c_O$ and $c_R$, zero net current requires $c_Rk_{ox}=c_Ok_{red}$, hence $\eta=kT\ln(c_O/c_R)$. The Nernst form thus survives non-Gaussian fluctuations within this rate model.

The transfer coefficients are $\alpha_{ox}=kT\,d\ln k_{ox}/d\eta$ and $\alpha_{red}=-kT\,d\ln k_{red}/d\eta$. Differentiating $\ln(k_{ox}/k_{red})=\beta\eta$ gives $\alpha_{ox}+\alpha_{red}=1$. For their individual values, put $x=-\varepsilon$:

$$k_{ox}=\Gamma\int dx\,\frac{p_R(x)}{1+e^{\beta x}}.$$

A change of $\eta$ shifts every gap rigidly, so $p_R(x;\eta)=p_R(x+\eta;0)$. Since $kT\,d\ln p_R/dx=-A_R'$, it follows that $\alpha_{ox}=-\langle A_R'\rangle$, averaged with the integrand as weight. The coefficient is the downhill slope of the reduced curve near the crossing, and it is one half only if that averaged slope is $-1/2$.

## Ferric/ferrous example

The model has six equal metal–oxygen bonds of length $r$ and one linear solvent coordinate. The bond energy is $V_M=3k_M(r-r_M)^2$. The rough inputs are $r_R=2.13$ Å, $r_O=2.00$ Å, $k_R=10.08$ eV/Å² and $k_O=15.91$ eV/Å², the last two being $k_M=m\omega_M^2$ for breathing wavenumbers of 390 and 490 cm⁻¹, with each water molecule moving rigidly as a mass $m$ of 18.015 u. The solvent contributes a Gaussian gap of mean $+\lambda_s$ in R and $-\lambda_s$ in O, with variance $2\lambda_skT$ and $\lambda_s=0.90$ eV. At 323.15 K, $kT=0.02785$ eV.

The bond part of the gap is $V_O-V_R+b$. The constant $b$ makes $\Delta A=0$ at $\eta=0$. Since the bond partition functions scale as $k_M^{-1/2}$, $b=-(kT/2)\ln(k_O/k_R)=-0.006$ eV. Because $k_O\ne k_R$, the gap is quadratic in $r$ and its fluctuations are not Gaussian.

Put $d=r_R-r_O=0.13$ Å and $r=r_R+u$. In state R, $\langle u\rangle=0$ and $\langle u^2\rangle=kT/6k_R$. Expanding the gap gives

$$X=3k_Od^2+6k_Od\,u+3(k_O-k_R)u^2+b+X_s,$$

where $X_s$ is the solvent part. Its mean is

$$\langle X\rangle_R=\lambda_s+3k_Od^2+\frac{kT}{2}\left(\frac{k_O}{k_R}-1\right)+b,$$

or $0.900+0.807+0.008-0.006\approx1.71$ eV. For the variance, the linear and quadratic terms are uncorrelated because $\langle u^3\rangle=0$, and a Gaussian $u$ has $\mathrm{var}(u^2)=2\langle u^2\rangle^2$:

$$\mathrm{var}_R X=2\lambda_skT+\frac{6k_O^2d^2kT}{k_R}+\frac{(kT)^2}{2}\left(\frac{k_O}{k_R}-1\right)^2.$$

The terms are 0.0501, 0.0709 and 0.0001 eV², which gives the width of 0.348 eV. In state O the labels of the force constants are exchanged. The bond term falls to 0.0180 eV² and the width to 0.261 eV. The looser bonds of the reduced ion fluctuate more, and they do so against the stiffer oxidised surface.

The minima lie at $x_R=1.694$ and $x_O=-1.416$ eV. The reorganisation energies are $\lambda_O=1.702$ and $\lambda_R=1.408$ eV. Their sum, 3.110 eV, equals the separation of the minima.

The barriers to $x=0$ are 0.3775 eV (36.4 kJ/mol) from R and 0.3855 eV from O. They differ although $\Delta A=0$, because a narrower density has a higher peak and so a lower minimum of $A_M(x)$. With Gaussian peak heights the difference is $kT\ln(0.3481/0.2612)=0.008$ eV, as found.

A Gaussian of mean $m$ and variance $v$ has $-kT\ln[wp(0)]=kT[m^2/2v+\tfrac12\ln(2\pi v/w^2)]$. With means of 1.708 and −1.412 eV, the quadratic terms are 0.335 eV for R and 0.407 eV for O. Their difference, 0.072 eV, less 0.008 eV from the logarithms, is the mismatch of 0.064 eV stated at the start. The fit places one barrier about 0.04 eV too low and the other about 0.02 eV too high, relative to the full curves of the model.

With a chosen $\Gamma=10^{-4}$ eV, the rate at $\eta=0$ is $1.90\times10^4$ s⁻¹ in each direction, per ion held at the electrode. At $\eta=0.10$ V the oxidation and reduction rates are $9.94\times10^4$ and $2.74\times10^3$ s⁻¹. Their ratio, 36.3, agrees with $\exp(0.10/0.02785)$. The transfer coefficients at $\eta=0$ are 0.476 and 0.524.

## Sampling the curves

A direct exponential average is impractical here. Its integrand is $p_Re^{-\beta x}=e^{-\beta\Delta A}p_O$, which is concentrated near $x_O$. There $p_R$ is smaller than at its maximum by $e^{-\lambda_R/kT}=e^{-1.408/0.02785}$, about $10^{-22}$.

Intermediate surfaces bridge the distance. For $U_m=U_R+mX$ with $0\le m\le1$, the derivation above gives $p_m(x)\propto e^{-\beta mx}p_R(x)$, so

$$A_R(x)=-kT\ln p_m(x)-mx+C_m.$$

Each run yields a piece of the reduced curve. The constants $C_m$ are fixed by matching overlapping pieces, and the oxidised curve follows by adding $x$. Curves built this way satisfy the identity by construction, so they cannot test it. A test needs separate runs on R and O in a range of gaps that both visit.

Finite bins introduce a small bias. In a bin of width $h$ centred at $x_c$, let $p_R\propto1+sy$ with $y=x-x_c$ and $s=-\beta A_R'$. To second order in $h$, the ratio of O to R populations is

$$e^{\beta(\Delta A-x_c)}\left[1+\frac{\beta^2h^2}{24}-\frac{\beta sh^2}{12}\right].$$

Substituting $s$ and using $1+2A_R'=A_R'+A_O'$ turns the bracket into $1+(\beta h)^2(A_R'+A_O')/24$. At a minimum of the reduced curve, $h=kT$ causes an error of about $kT/24$ in the free-energy difference.

Such a test was made on two coupled anharmonic surfaces, with energies in units of $kT$ and dimensionless coordinates:

$$U_R=\tfrac12(a^2+b^2)+0.3a^2b^2+0.05a^4,$$

$$U_O=0.4(a-1)^2+0.7(b+0.5)^2+0.1a^4+0.5ab.$$

Separate Monte Carlo runs with 100,000 walkers each gave 37 bins of width 0.1 containing at least 200 counts from both states. The fitted slope of $\ln(p_R/p_O)$ was $1.009\pm0.007$, and the intercept was 0.039. The expected values are 1 and $-\Delta A/kT=0.039$, with $\Delta A$ found by quadrature.

## Quantum nuclei and degeneracy

The breathing quanta are $1.74\,kT$ in R and $2.18\,kT$ in O, so these bonds are not classical. A harmonic mode of frequency $\omega$ has a thermal position variance larger than the classical one by the factor $(\beta\omega/2)\coth(\beta\omega/2)$, which is 1.24 for R and 1.37 for O. The position densities are then no longer proportional to $e^{-\beta U_M}$, as the derivation requires. Inserted in the classical gap, they give a curve difference of slope 0.889 around $x=0$ instead of 1.

The identity returns if the gap is a transition energy. Let $i$ and $f$ label nuclear eigenstates of R and O, with populations $P_i=e^{-\beta E_i}/Z_R$ and $P_f=e^{-\beta E_f}/Z_O$, where the $Z_M$ are now quantum partition functions. Define

$$p_R(x)=\sum_{if}P_i|\langle i|f\rangle|^2\delta(x-E_f+E_i),$$

and $p_O(x)$ with $P_f$ in place of $P_i$. The delta function fixes $E_f-E_i=x$, so every contributing pair has

$$\frac{P_f}{P_i}=\frac{Z_R}{Z_O}e^{-\beta x}=e^{\beta(\Delta A-x)},$$

which is the classical relation between $p_O$ and $p_R$. For coupling independent of the nuclear positions, these are also the densities that enter the golden-rule rate. In the example, with quantum bonds, classical solvent and $\Delta A=0$ in both treatments, the density at $x=0$ is 1.54 times the classical one.

Electronic degeneracies $g_M$ multiply the Boltzmann integrals and change the identity to

$$A_O(x)-A_R(x)=x-kT\ln(g_O/g_R).$$

In the relation between normalised densities they cancel, provided $\Delta A$ there is computed from the surfaces alone. For high-spin iron, $g_O=6$, while $g_R=5$ from spin, or 15 if an orbital triplet remains unsplit. The term $kT\ln(g_O/g_R)$ is then 0.005 or −0.026 eV.

## Relation to a real etching bath

The inputs are rough values for hydrated iron ions in a warm acidic bath of the kind used to etch copper. The value of $\Gamma$ is chosen, not computed, and the rates are proportional to it. A copper surface being etched sits well negative of the ferric/ferrous potential, so $\eta=0$ is a reference point, not the working condition. In chloride baths, chloride replaces some of the water around the iron and can bridge to the metal. This breaks the assumption of six equal Fe–O bonds, and its effect on the rate is not sized here. Other neglected effects can be sized. For an ion at distance $D$ from a perfectly conducting metal, the image of the transferred charge lowers $\lambda_s$ by $(1/\epsilon_\infty-1/\epsilon_s)/4D$ in atomic units, where $\epsilon_\infty$ and $\epsilon_s$ are the optical and static dielectric constants of the solvent. With values of 1.77 and 70, moving the ion from 6 to 8 Å from the metal therefore raises $\lambda_s$ by 0.083 eV. With the Gaussian estimate of one quarter of this in the barrier, 0.02 eV, the rate falls by a factor of about 2 at fixed $\Gamma$. Morse bonds with the same force constants and an inverse width of 1.5 Å⁻¹ raise the barrier from R by only 0.008 eV, but they move $x_R$ from 1.694 to 1.565 eV and remove most of the difference between the widths. The slope of the oxidised bond energy at $r_R$ falls by a factor of 0.75 and that of the reduced bond energy at $r_O$ rises by a factor of 1.34, which to leading order gives widths of about 0.30 and 0.29 eV. The unequal widths and the 0.064 eV mismatch are therefore properties of the harmonic bond model and should not be read as values for hydrated iron. Cooling to 298.15 K, with the other inputs fixed, lowers the rate to $5.8\times10^3$ s⁻¹. For a rough solvent relaxation time $\tau=0.5$ ps, $\Gamma\tau/\hbar=0.076$, which supports the weak-coupling formula for the chosen $\Gamma$; a bridged ion may violate it. Dielectric saturation and explicit solvent structure are also left out. They would change the curves and the rates, but not the classical identity, as long as the gap and the sampling use the same two surfaces. The full set of values is in the numerical output below.

## Computed results

```
Monte Carlo test, energies in units of kT
bins compared: 37
dA from quadrature: -0.0392 kT
fitted slope of ln(p_R/p_O): 1.0087
standard error of slope: 0.0066
fitted intercept (expected -dA): 0.0388
mean squared deviation / variance: 1.16
Example inputs (rough)
temperature: 323.15 K
kT: 0.02785 eV
wavenumber R: 390 1/cm
wavenumber O: 490 1/cm
bond length R: 2.13 angstrom
bond length O: 2.00 angstrom
force constant per bond R: 10.08 eV/angstrom^2
force constant per bond O: 15.91 eV/angstrom^2
solvent reorganisation energy: 0.90 eV
level width Gamma: 1.0e-04 eV
Example results at zero overpotential
largest identity error (eta = 0.10 V): 8.9e-16 eV
mean gap in R: 1.7081 eV
mean gap in O: -1.4121 eV
gap standard deviation in R: 0.3481 eV
gap standard deviation in O: 0.2612 eV
minimum of R curve x_R: 1.6940 eV
minimum of O curve x_O: -1.4162 eV
lambda_O: 1.7020 eV
lambda_R: 1.4082 eV
lambda_O + lambda_R: 3.1102 eV
barrier from R minimum: 0.3775 eV
barrier from R minimum: 36.4 kJ/mol
barrier from O minimum: 0.3855 eV
two fitted parabolas, A_O - A_R at x=0: 0.0638 eV
rate each way, eta = 0: 1.898e+04 1/s
oxidation rate, eta = 0.10 V: 9.944e+04 1/s
reduction rate, eta = 0.10 V: 2.742e+03 1/s
rate ratio, eta = 0.10 V: 36.27
transfer coefficient, oxidation: 0.4763
transfer coefficient, reduction: 0.5237
Neglected effects
vibrational quantum R / kT: 1.74
vibrational quantum O / kT: 2.18
quantum/classical p_R at x=0: 1.54
slope of A_O-A_R, position densities: 0.8887
their A_O-A_R at x=0: -0.0055 eV
Morse inverse width: 1.5 1/angstrom
barrier from R with Morse bonds: 0.3855 eV
kT ln(6/5), spin degeneracy: 0.0051 eV
kT ln(6/15), with orbital triplet: -0.0255 eV
solvent lambda change, 6 to 8 angstrom: 0.0826 eV
Gamma*tau/hbar, tau = 0.5 ps: 0.0760
rate at 298.15 K, eta = 0: 5.787e+03 1/s
```
